# Estimating the Critical Thickness of LaAlO3 on SrTiO3 from Polar Charge: test program

```python
# Result under test: a polar LaAlO3 film on SrTiO3(001) can transfer charge
# when its thickness in cells reaches
#     n_star = eps * a^2 * Delta / (2 pi c)       (Hartree atomic units),
# so the first whole film that can do so has ceil(n_star) cells.
# a, c  : in-plane and out-of-plane cell lengths of the film (bohr)
# eps   : linear static dielectric constant of the film
# Delta : zero-field cost of moving an electron from the surface valence
#         band to the substrate conduction band at the interface (hartree)
# P0    : formal polarization, half an electron per surface cell area
# s     : electrons transferred per surface cell
import math
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_ANGSTROM = physical_constants["Bohr radius"][0] * 1e10

a, c = 7.4, 7.1
eps = 24.0
delta_ev = 3.3
delta = delta_ev / HARTREE_EV

ION = {"La": 3, "Al": 3, "Sr": 2, "Ti": 4, "O": -2}
q_lao = ION["La"] + ION["O"]
q_alo2 = ION["Al"] + 2 * ION["O"]
q_sro = ION["Sr"] + ION["O"]
q_tio2 = ION["Ti"] + 2 * ION["O"]
assert q_sro == 0 and q_tio2 == 0 and q_lao + q_alo2 == 0

# Derived formulas
P0 = 1 / (2 * a**2)
bare_field = 4 * math.pi * P0
field = bare_field / eps
step_per_cell = 2 * math.pi * c / (eps * a**2)
n_star = eps * a**2 * delta / (2 * math.pi * c)
n_critical = math.ceil(n_star)


def point_ion_step(n_cells, half_width=300, distance=10.0):
    """Unscreened potential below minus above a large slab of point ions."""
    atoms = [("La", 0, 0, 0.25), ("O", 0.5, 0.5, 0.25),
             ("Al", 0.5, 0.5, 0.75), ("O", 0.5, 0, 0.75),
             ("O", 0, 0.5, 0.75)]
    index = np.arange(-half_width, half_width + 1)
    below, above = 0.0, 0.0
    for name, x, y, z in atoms:
        rho2 = a**2 * ((index[:, None] + x)**2 + (index[None, :] + y)**2)
        for k in range(n_cells):
            height = (k + z) * c
            z_top = n_cells * c + distance
            below += ION[name] * np.sum(
                1 / np.sqrt(rho2 + (height + distance)**2))
            above += ION[name] * np.sum(
                1 / np.sqrt(rho2 + (z_top - height)**2))
    return below - above


def poisson_step(n_cells, eps_film, eps_substrate=300.0):
    """Finite-difference potential steps over whole system and substrate."""
    per_cell, pad = 40, 80
    h = c / per_cell
    bond_eps = np.concatenate([np.full(pad, eps_substrate),
                               np.full(per_cell * n_cells, eps_film),
                               np.ones(pad)])
    size = len(bond_eps)
    charge = np.zeros(size + 1)
    for k in range(n_cells):
        charge[pad + per_cell * k + per_cell // 4] += q_lao
        charge[pad + per_cell * k + 3 * per_cell // 4] += q_alo2
    # potential fixed to zero deep in substrate; zero field in far vacuum
    band = np.zeros((3, size))
    band[1] = bond_eps
    band[1, :-1] += bond_eps[1:]
    band[0, 1:] = -bond_eps[1:]
    band[2, :-1] = -bond_eps[1:]
    phi = solve_banded((1, 1), band, 4 * math.pi * charge[1:] * h / a**2)
    return -phi[-1], -phi[pad - 1]


def first_conducting(eps_film, threshold):
    """Search whole films with the numerical Poisson solution."""
    for n in range(1, 21):
        if poisson_step(n, eps_film)[0] >= threshold:
            return n
    raise RuntimeError("no crossing found")


def displacement(n_cells, s):
    """Displacement field from ion planes and transferred carrier sheets."""
    points = 40 * n_cells
    dz = c / 40
    z = (np.arange(points) + 0.5) * dz
    enclosed = np.full(points, -s, dtype=float)
    for k in range(n_cells):
        enclosed += q_lao * (z > (k + 0.25) * c)
        enclosed += q_alo2 * (z > (k + 0.75) * c)
    return 4 * math.pi * enclosed / a**2, dz


def transfer_energy(s, n_cells):
    d_field, dz = displacement(n_cells, s)
    return a**2 * np.sum(d_field**2) * dz / (8 * math.pi * eps) + s * delta


# Point ions reproduce the planar result; finite width costs under 1 percent
ion_step = point_ion_step(2)
ion_ratio = ion_step / (2 * bare_field * c)
assert abs(ion_ratio - 1) < 0.01

# Energy minimum over induced polarization gives the screened field
chi = (eps - 1) / (4 * math.pi)
polar = minimize_scalar(
    lambda p: 2 * math.pi * (P0 - p)**2 + p**2 / (2 * chi))
field_from_minimum = 4 * math.pi * (P0 - polar.x)
assert abs(field_from_minimum / field - 1) < 1e-5

# Poisson solution gives the film step, with no field in the substrate
steps = []
for n in range(1, 9):
    total, substrate = poisson_step(n, eps)
    assert abs(total / (n * step_per_cell) - 1) < 1e-7
    assert abs(substrate) < 1e-9
    steps.append(total)
assert abs(poisson_step(4, eps, 30.0)[0] - steps[3]) < 1e-9
assert first_conducting(eps, delta) == n_critical == 4

# Minimum of field energy plus transfer cost s*delta gives onset, amount
# and pinned potential step
transferred, final_steps = [], []
for n in range(1, 9):
    best = minimize_scalar(transfer_energy, args=(n,), bounds=(0, 1),
                           method="bounded", options={"xatol": 1e-9})
    predicted = max(0.0, 0.5 * (1 - n_star / n))
    assert abs(best.x - predicted) < 1e-5
    d_field, dz = displacement(n, best.x)
    final_step = np.sum(d_field) * dz / eps
    assert abs(final_step - min(n * step_per_cell, delta)) < 1e-5
    transferred.append(best.x)
    final_steps.append(final_step)

# Windows in which the answer remains four, checked on both sides
eps_low, eps_high = [2 * math.pi * c * n / (a**2 * delta) for n in (3, 4)]
delta_low, delta_high = 3 * step_per_cell, 4 * step_per_cell
for factor, low_count, high_count in ((0.99, 3, 4), (1.01, 4, 5)):
    assert first_conducting(factor * eps_low, delta) == low_count
    assert first_conducting(factor * eps_high, delta) == high_count
    assert first_conducting(eps, factor * delta_low) == low_count
    assert first_conducting(eps, factor * delta_high) == high_count
reduced_ev = delta_ev - 1.0
reduced_count = first_conducting(eps, reduced_ev / HARTREE_EV)
bare_count = first_conducting(1.0, delta)

print(f"in-plane cell length a = {a:.1f} bohr")
print(f"out-of-plane cell length c = {c:.1f} bohr")
print(f"film dielectric constant = {eps:.0f} (no unit)")
print(f"threshold Delta = {delta:.5f} hartree = {delta_ev:.1f} eV")
print(f"plane charges LaO, AlO2 = {q_lao:+d}, {q_alo2:+d} e per cell")
print(f"plane charges SrO, TiO2 = {q_sro:d}, {q_tio2:d} e per cell")
print(f"formal polarization P0 = {P0:.6f} e/bohr^2")
print(f"unscreened mean field = {bare_field:.5f} hartree/(e bohr)")
print(f"screened mean field = {field:.6f} hartree/(e bohr)")
print(f"screened field from minimum = {field_from_minimum:.6f} "
      "hartree/(e bohr)")
print(f"unscreened energy step per cell = {bare_field*c:.4f} hartree")
print(f"point-ion / planar step, two cells = {ion_ratio:.4f} (no unit)")
print(f"screened energy step per cell = {step_per_cell:.5f} hartree "
      f"= {step_per_cell*HARTREE_EV:.3f} eV")
print(f"continuous critical thickness n* = {n_star:.3f} cells")
print(f"critical length = {n_star*c:.2f} bohr "
      f"= {n_star*c*BOHR_ANGSTROM:.2f} angstrom")
print(f"first whole conducting film = {n_critical:d} cells")
print(f"first film without screening = {bare_count:d} cells")
print("cells | step before transfer (hartree) | step after (hartree)"
      " | s (e per surface cell)")
for n, before, after, s in zip(range(1, 9), steps, final_steps, transferred):
    print(f"{n:d} | {before:.5f} | {after:.5f} | {s:.4f}")
print(f"eps window for four cells = {eps_low:.2f} to {eps_high:.2f} "
      "(no unit)")
print(f"Delta window for four cells = {delta_low*HARTREE_EV:.2f} to "
      f"{delta_high*HARTREE_EV:.2f} eV")
print(f"first film for Delta {reduced_ev:.1f} eV = {reduced_count:d} cells")
print("success")
```

Running it gives:

```
in-plane cell length a = 7.4 bohr
out-of-plane cell length c = 7.1 bohr
film dielectric constant = 24 (no unit)
threshold Delta = 0.12127 hartree = 3.3 eV
plane charges LaO, AlO2 = +1, -1 e per cell
plane charges SrO, TiO2 = 0, 0 e per cell
formal polarization P0 = 0.009131 e/bohr^2
unscreened mean field = 0.11474 hartree/(e bohr)
screened mean field = 0.004781 hartree/(e bohr)
screened field from minimum = 0.004781 hartree/(e bohr)
unscreened energy step per cell = 0.8147 hartree
point-ion / planar step, two cells = 0.9932 (no unit)
screened energy step per cell = 0.03394 hartree = 0.924 eV
continuous critical thickness n* = 3.573 cells
critical length = 25.37 bohr = 13.42 angstrom
first whole conducting film = 4 cells
first film without screening = 1 cells
cells | step before transfer (hartree) | step after (hartree) | s (e per surface cell)
1 | 0.03394 | 0.03394 | 0.0000
2 | 0.06789 | 0.06789 | 0.0000
3 | 0.10183 | 0.10183 | 0.0000
4 | 0.13578 | 0.12127 | 0.0534
5 | 0.16972 | 0.12127 | 0.1427
6 | 0.20366 | 0.12127 | 0.2023
7 | 0.23761 | 0.12127 | 0.2448
8 | 0.27155 | 0.12127 | 0.2767
eps window for four cells = 20.15 to 26.87 (no unit)
Delta window for four cells = 2.77 to 3.69 eV
first film for Delta 2.3 eV = 3 cells
success
```
